# Racah sum rule and Biedenharn-Elliott identity from recoupling angular momenta: test program

```python
"""Racah sum rule and Biedenharn-Elliott identity for 6j symbols.

With [x] = 2x+1 and x = j23 the results under test are
 sum_x (-1)^(x+j12+j13) [x] {j1 j2 j12; j3 J x} {j1 j3 j13; j2 J x}
     = {j2 j1 j12; j3 J j13}
 sum_x (-1)^Phi [x] {j1 j2 j12; j3 j123 x} {j1 x j123; j4 J j234}
       {j2 j3 x; j4 j234 j34}
     = {j12 j3 j123; j4 J j34} {j1 j2 j12; j34 J j234}
where Phi is the sum of all ten angular momenta, x included.
j12, j123, ... are intermediate momenta and J is the total.
All function arguments are DOUBLED momenta, so that they are integers.
Coupled states are built from ladder operators; 6j symbols are computed
separately from Racah's finite factorial sum. All numbers are pure numbers.
"""
from fractions import Fraction
from functools import lru_cache
from itertools import product
from math import factorial, sqrt

import numpy as np
import sympy as sp

TOL = 1e-11  # rounding error of short sums in double precision


def allowed(a, b):
    return range(abs(a - b), a + b + 1, 2)


def triad(a, b, c):
    return c in allowed(a, b)


def phase(doubled_exponent):
    assert doubled_exponent % 2 == 0, "phase exponent must be an integer"
    return -1 if (doubled_exponent // 2) % 2 else 1


def lowering(a):
    j = a / 2
    m = j - np.arange(a)
    return np.diag(np.sqrt((j + m) * (j - m + 1)), -1)


@lru_cache(maxsize=None)
def couple(a, b, c):
    """Coupling coefficients [m1, m2, M], each index running downwards."""
    ja, jb, jc = a / 2, b / 2, c / 2
    state = np.zeros((a + 1, b + 1))
    value = 1.0
    for i in range(a + 1):
        m1 = ja - i
        m2 = jc - m1
        if m2 > jb:
            break
        state[i, round(jb - m2)] = value
        if i < a:  # the raising operator must annihilate the top state
            value *= -sqrt((jb - m2) * (jb + m2 + 1)
                           / ((ja + m1) * (ja - m1 + 1)))
    state /= np.linalg.norm(state)
    result = np.zeros((a + 1, b + 1, c + 1))
    result[:, :, 0] = state
    for k in range(c):
        m = jc - k
        state = lowering(a) @ state + state @ lowering(b).T
        state = state / sqrt((jc + m) * (jc - m + 1))
        result[:, :, k + 1] = state
    return result


@lru_cache(maxsize=None)
def sixj_signed_square(a, b, c, d, e, f):
    """sign(6j) * (6j)^2 as an exact fraction, for {a b c; d e f}."""
    triads = [(a, b, c), (a, e, f), (d, b, f), (d, e, c)]
    if not all(triad(*t) for t in triads):
        return Fraction(0)
    weight = Fraction(1)
    for p, q, r in triads:
        weight *= Fraction(
            factorial((p + q - r) // 2) * factorial((p - q + r) // 2)
            * factorial((-p + q + r) // 2), factorial((p + q + r) // 2 + 1))
    lows = [sum(t) // 2 for t in triads]
    highs = [(a + b + d + e) // 2, (b + c + e + f) // 2, (a + c + d + f) // 2]
    total = Fraction(0)
    for t in range(max(lows), min(highs) + 1):
        denominator = 1
        for low in lows:
            denominator *= factorial(t - low)
        for high in highs:
            denominator *= factorial(high - t)
        total += Fraction((-1) ** t * factorial(t + 1), denominator)
    return total * abs(total) * weight


@lru_cache(maxsize=None)
def sixj(a, b, c, d, e, f):
    s = float(sixj_signed_square(a, b, c, d, e, f))
    return sqrt(s) if s >= 0 else -sqrt(-s)


def exact_root(signed_square):
    s = sp.Rational(signed_square.numerator, signed_square.denominator)
    return sp.sign(s) * sp.sqrt(abs(s))


def recoupling(a, b, c, total, p, q):
    """Formula for the overlap of ((ab)p c) with (a(bc)q)."""
    return (phase(a + b + c + total) * sqrt((p + 1) * (q + 1))
            * sixj(a, b, p, c, total, q))


# Exchange rule of the coupling coefficients
for a, b in product(range(5), repeat=2):
    for c in allowed(a, b):
        swapped = couple(b, a, c).transpose(1, 0, 2)
        assert np.allclose(couple(a, b, c), phase(a + b - c) * swapped,
                           atol=TOL)


# Three momenta: overlaps of state vectors against the 6j formulas
def check_overlap(left, right, formula):
    n = left.shape[-1]
    matrix = left.reshape(-1, n).T @ right.reshape(-1, n)
    error = np.max(np.abs(matrix - formula * np.eye(n)))
    assert error < TOL, "overlap must be the formula times the unit matrix"
    return error


overlap_count, overlap_error = 0, 0.0
for j1, j2, j3, J in product(range(5), repeat=4):
    if (j1 + j2 + j3 + J) % 2:
        continue
    A = {p: np.einsum('ijp,pkM->ijkM', couple(j1, j2, p), couple(p, j3, J))
         for p in allowed(j1, j2) if triad(p, j3, J)}
    B = {q: np.einsum('jkq,iqM->ijkM', couple(j2, j3, q), couple(j1, q, J))
         for q in allowed(j2, j3) if triad(j1, q, J)}
    C = {r: np.einsum('ikr,rjM->ijkM', couple(j1, j3, r), couple(r, j2, J))
         for r in allowed(j1, j3) if triad(r, j2, J)}
    cases = []
    for p, q in product(A, B):
        cases.append((A[p], B[q], recoupling(j1, j2, j3, J, p, q)))
    for q, r in product(B, C):
        cases.append((B[q], C[r], phase(j2 + j3 - q)
                      * recoupling(j1, j3, j2, J, r, q)))
    for p, r in product(A, C):
        cases.append((A[p], C[r], phase(p + r + j2 + j3)
                      * sqrt((p + 1) * (r + 1)) * sixj(j2, j1, p, j3, J, r)))
    for case in cases:
        overlap_error = max(overlap_error, check_overlap(*case))
        overlap_count += 1


# Both identities for all fixed momenta up to 2
def racah_factors(j1, j2, j3, J, j12, j13, x):
    return [(j1, j2, j12, j3, J, x), (j1, j3, j13, j2, J, x)]


def be_factors(j1, j2, j3, j4, J, j12, j123, j34, j234, x):
    return [(j1, j2, j12, j3, j123, x), (j1, x, j123, j4, J, j234),
            (j2, j3, x, j4, j234, j34)]


def small(a, b):
    return [c for c in allowed(a, b) if c <= 4]


racah_count, racah_error = 0, 0.0
for j1, j2, j3 in product(range(5), repeat=3):
    for j12, j13 in product(small(j1, j2), small(j1, j3)):
        for J in small(j12, j3):
            if not triad(j13, j2, J):
                continue
            total = 0.0
            for x in allowed(j2, j3):
                f, g = racah_factors(j1, j2, j3, J, j12, j13, x)
                total += phase(x + j12 + j13) * (x + 1) * sixj(*f) * sixj(*g)
            error = abs(total - sixj(j2, j1, j12, j3, J, j13))
            racah_error = max(racah_error, error)
            racah_count += 1
assert racah_error < TOL

be_count, be_error = 0, 0.0
for j1, j2, j3, j4 in product(range(5), repeat=4):
    for j12 in small(j1, j2):
        for j123 in small(j12, j3):
            for J in small(j123, j4):
                for j34 in small(j3, j4):
                    for j234 in small(j2, j34):
                        if not triad(j1, j234, J):
                            continue
                        js = (j1, j2, j3, j4, J, j12, j123, j34, j234)
                        total = 0.0
                        for x in allowed(j2, j3):
                            f, g, h = be_factors(*js, x)
                            total += (phase(sum(js) + x) * (x + 1)
                                      * sixj(*f) * sixj(*g) * sixj(*h))
                        right = (sixj(j12, j3, j123, j4, J, j34)
                                 * sixj(j1, j2, j12, j34, J, j234))
                        be_error = max(be_error, abs(total - right))
                        be_count += 1
assert be_error < TOL


# Worked example
def half(n):
    return str(Fraction(n, 2))


def name(s):
    t = [half(n) for n in s]
    return "{" + " ".join(t[:3]) + "; " + " ".join(t[3:]) + "}"


def show(label, value):
    print(f"{label} = {value} = {float(value):.8f}")


names = "j1 j2 j3 j4 J j12 j123 j34 j234".split()
js = (2, 3, 4, 2, 3, 3, 3, 4, 3)
j1, j2, j3, j4, J, j12, j123, j34, j234 = js
j13 = 4
print("All values are pure numbers; momenta are in units of hbar")
print("Four momenta: " + ", ".join(f"{n}={half(v)}"
                                   for n, v in zip(names, js)))
print(f"Racah example: same j1, j2, j3, j12; J={half(j123)}, j13={half(j13)}")
xs = [x for x in allowed(j2, j3)
      if triad(j1, x, j123) and triad(x, j4, j234)]


def exact_example(title, factor_function, sign_function, right_symbols):
    print(title)
    total = sp.Integer(0)
    for x in xs:
        signed_square = Fraction(1)
        for s in factor_function(x):
            value = sixj_signed_square(*s)
            signed_square *= value
            show(f" x={half(x)}: {name(s)}", exact_root(value))
        term = sign_function(x) * (x + 1) * exact_root(signed_square)
        print(f" x={half(x)}: sign {sign_function(x):+d}, [x]={x + 1}")
        show(f" x={half(x)}: signed term", term)
        total += term
    right_square = Fraction(1)
    for s in right_symbols:
        value = sixj_signed_square(*s)
        right_square *= value
        show(f" right side: {name(s)}", exact_root(value))
    right = exact_root(right_square)
    assert right != 0 and sp.simplify(total - right) == 0
    show(" sum over x", sp.simplify(total))
    show(" right side", right)


exact_example("Racah sum rule",
              lambda x: racah_factors(j1, j2, j3, j123, j12, j13, x),
              lambda x: phase(x + j12 + j13),
              [(j2, j1, j12, j3, j123, j13)])
exact_example("Biedenharn-Elliott identity",
              lambda x: be_factors(*js, x),
              lambda x: phase(sum(js) + x),
              [(j12, j3, j123, j4, J, j34), (j1, j2, j12, j34, J, j234)])

# The two recoupling routes, from explicit vectors with M = J
V1 = np.einsum('abp,pcq,qdM->abcdM', couple(j1, j2, j12),
               couple(j12, j3, j123), couple(j123, j4, J))[..., 0].ravel()
V2 = np.einsum('abp,cdr,prM->abcdM', couple(j1, j2, j12),
               couple(j3, j4, j34), couple(j12, j34, J))[..., 0].ravel()
V3 = np.einsum('cdr,brs,asM->abcdM', couple(j3, j4, j34),
               couple(j2, j34, j234), couple(j1, j234, J))[..., 0].ravel()
direct, first, second = V1 @ V3, V1 @ V2, V2 @ V3
assert abs(first - recoupling(j12, j3, j4, J, j123, j34)) < TOL
assert abs(second - recoupling(j1, j2, j34, J, j12, j234)) < TOL
assert abs(direct - first * second) < TOL
print(f"Vectors with M=J in a product space of dimension {V1.size}")
print(f" direct overlap <V1|V3> = {direct:.8f}")
print(f" short route: {first:.8f} * {second:.8f} = {first * second:.8f}")
long_route = 0.0
for x in xs:
    V4 = np.einsum('bcx,axq,qdM->abcdM', couple(j2, j3, x),
                   couple(j1, x, j123), couple(j123, j4, J))[..., 0].ravel()
    V5 = np.einsum('bcx,xds,asM->abcdM', couple(j2, j3, x),
                   couple(x, j4, j234), couple(j1, j234, J))[..., 0].ravel()
    steps = (V1 @ V4, V4 @ V5, V5 @ V3)
    formulas = (recoupling(j1, j2, j3, j123, j12, x),
                recoupling(j1, x, j4, J, j123, j234),
                recoupling(j2, j3, j4, j234, x, j34))
    assert np.allclose(steps, formulas, atol=TOL)
    contribution = steps[0] * steps[1] * steps[2]
    long_route += contribution
    print(f" long route x={half(x)}: " + " * ".join(f"{s:.8f}" for s in steps)
          + f" = {contribution:.8f}")
assert abs(direct - long_route) < TOL
print(f" long route, sum over x = {long_route:.8f}")

print(f"Three-momentum overlaps tested: {overlap_count}, "
      f"largest error {overlap_error:.1e}")
print(f"Racah cases with fixed j up to 2: {racah_count}, "
      f"largest error {racah_error:.1e}")
print(f"Biedenharn-Elliott cases with fixed j up to 2: {be_count}, "
      f"largest error {be_error:.1e}")
print("every check passed")
```

Printed output:

```
All values are pure numbers; momenta are in units of hbar
Four momenta: j1=1, j2=3/2, j3=2, j4=1, J=3/2, j12=3/2, j123=3/2, j34=2, j234=3/2
Racah example: same j1, j2, j3, j12; J=3/2, j13=2
Racah sum rule
 x=1/2: {1 3/2 3/2; 2 3/2 1/2} = -sqrt(5)/10 = -0.22360680
 x=1/2: {1 2 2; 3/2 3/2 1/2} = -sqrt(10)/20 = -0.15811388
 x=1/2: sign +1, [x]=2
 x=1/2: signed term = sqrt(2)/20 = 0.07071068
 x=3/2: {1 3/2 3/2; 2 3/2 3/2} = 1/20 = 0.05000000
 x=3/2: {1 2 2; 3/2 3/2 3/2} = sqrt(2)/10 = 0.14142136
 x=3/2: sign -1, [x]=4
 x=3/2: signed term = -sqrt(2)/50 = -0.02828427
 x=5/2: {1 3/2 3/2; 2 3/2 5/2} = sqrt(21)/30 = 0.15275252
 x=5/2: {1 2 2; 3/2 3/2 5/2} = sqrt(42)/60 = 0.10801234
 x=5/2: sign +1, [x]=6
 x=5/2: signed term = 7*sqrt(2)/100 = 0.09899495
 right side: {3/2 1 3/2; 2 3/2 2} = sqrt(2)/10 = 0.14142136
 sum over x = sqrt(2)/10 = 0.14142136
 right side = sqrt(2)/10 = 0.14142136
Biedenharn-Elliott identity
 x=1/2: {1 3/2 3/2; 2 3/2 1/2} = -sqrt(5)/10 = -0.22360680
 x=1/2: {1 1/2 3/2; 1 3/2 3/2} = 1/6 = 0.16666667
 x=1/2: {3/2 2 1/2; 1 3/2 2} = -sqrt(10)/20 = -0.15811388
 x=1/2: sign +1, [x]=2
 x=1/2: signed term = sqrt(2)/120 = 0.01178511
 x=3/2: {1 3/2 3/2; 2 3/2 3/2} = 1/20 = 0.05000000
 x=3/2: {1 3/2 3/2; 1 3/2 3/2} = -11/60 = -0.18333333
 x=3/2: {3/2 2 3/2; 1 3/2 2} = sqrt(2)/10 = 0.14142136
 x=3/2: sign -1, [x]=4
 x=3/2: signed term = 11*sqrt(2)/3000 = 0.00518545
 x=5/2: {1 3/2 3/2; 2 3/2 5/2} = sqrt(21)/30 = 0.15275252
 x=5/2: {1 5/2 3/2; 1 3/2 3/2} = -1/10 = -0.10000000
 x=5/2: {3/2 2 5/2; 1 3/2 2} = sqrt(42)/60 = 0.10801234
 x=5/2: sign +1, [x]=6
 x=5/2: signed term = -7*sqrt(2)/1000 = -0.00989949
 right side: {3/2 2 3/2; 1 3/2 2} = sqrt(2)/10 = 0.14142136
 right side: {1 3/2 3/2; 2 3/2 3/2} = 1/20 = 0.05000000
 sum over x = sqrt(2)/200 = 0.00707107
 right side = sqrt(2)/200 = 0.00707107
Vectors with M=J in a product space of dimension 180
 direct overlap <V1|V3> = 0.12649111
 short route: 0.63245553 * 0.20000000 = 0.12649111
 long route x=1/2: -0.63245553 * 0.66666667 * -0.50000000 = 0.21081851
 long route x=3/2: 0.20000000 * 0.73333333 * 0.63245553 = 0.09276014
 long route x=5/2: 0.74833148 * -0.40000000 * 0.59160798 = -0.17708755
 long route, sum over x = 0.12649111
Three-momentum overlaps tested: 2565, largest error 1.0e-15
Racah cases with fixed j up to 2: 570, largest error 1.1e-16
Biedenharn-Elliott cases with fixed j up to 2: 9092, largest error 1.1e-16
every check passed
```
